## Conductivity of a granular Au–Al₂O₃ film between two temperatures

**Problem.** A model co-sputtered film consists of neutral Au grains of diameter $d$, separated by Al₂O₃ gaps of width $s$. Its composition fixes $y=s/d$. Parallel paths, each with one grain size, cover all gaps from 0.5 to 2 nm. The assumed parameters are this range, $y=$ 0.4, oxide permittivity $\varepsilon_r=$ 9, barrier height $\phi=$ 1 eV and the free-electron mass $m$ in the barrier.

Find $\sigma(T_2)/\sigma(T_1)$ for $T_1=$ 80 K and $T_2=$ 20 K. Compare it with a uniform array whose single gap is the optimal one at $T_1$.

**Conventions and premises.** $e>0$, and $E_c$ is the energy to create one $+e$, $-e$ pair on distant grains. Each grain is a sphere inside a concentric metal shell at distance $s$. The field is weak and $E_c\gg kT$. The path with the largest exponential factor sets $\sigma$; dependence on $s$ outside the exponentials is dropped.

## Solution

**Result.** Let $\chi=\sqrt{2m\phi}/\hbar$ and $C_0=\chi sE_c$. As long as the optimal gap $s_*$ (step 4) lies within the assumed range of gaps, the film obeys

$$\ln\sigma=\text{const}-2\sqrt{\frac{C_0}{kT}},\qquad sE_c=\frac{e^2y^2}{\pi\varepsilon_0\varepsilon_r(1+2y)} .$$

The uniform array obeys $\ln\sigma=\text{const}-E_c/2kT$.

**Proof.**

1. *Charging energy.* Integrating the radial field across the shell gives
$$\frac1C=\frac{1}{4\pi\varepsilon_0\varepsilon_r}\int_{d/2}^{d/2+s}\frac{dr}{r^2}=\frac{s}{\pi\varepsilon_0\varepsilon_r d(d+2s)} .$$
Each charged grain costs $e^2/2C$, so $E_c=e^2/C$. Inserting $d=s/y$ gives the stated $sE_c$, which is the same for all grain sizes.

2. *Carriers.* A grain carries $+e$ or $-e$ with probability $e^{-E_c/2kT}$ each, to leading order.

3. *Mobility.* A hop to an equal neutral grain leaves the charging energy unchanged. The orthodox rate is then $kT/(e^2R_t)$, with tunnel resistance $R_t\propto e^{2\chi s}$. The Einstein relation divides by $kT$, so the mobility varies as $e^{-2\chi s}$.

4. *Optimum.* A path therefore contributes $e^{-f}$, where
$$f(s)=2\chi s+\frac{sE_c}{2kT\,s} .$$
The numerator $sE_c$ is constant. Setting $f'(s)=0$ gives
$$s_*=\sqrt{\frac{sE_c}{4\chi kT}} .$$
Since $f''>0$, this is the minimum of $f$. Both terms there equal $\sqrt{C_0/kT}$, so $f(s_*)=2\sqrt{C_0/kT}$. In a uniform array $s$ is fixed, and only $e^{-E_c/2kT}$ varies with temperature. ∎

**Numbers.** The decay constant is $\chi=$ 5.12 nm⁻¹. The constant product is $sE_c=$ 0.0569 eV nm, hence $C_0=$ 0.291 eV.

| $T$ (K) | $kT$ (meV) | $s_*$ (nm) | $d_*=s_*/y$ (nm) | $E_c(s_*)$ (meV) | $2\sqrt{C_0/kT}$ |
|---|---|---|---|---|---|
| 80 | 6.89 | 0.635 | 1.59 | 89.6 | 13.0 |
| 20 | 1.72 | 1.27 | 3.17 | 44.8 | 26.0 |

Both optimal gaps lie inside the assumed range. The film therefore gives

$$\frac{\sigma(T_2)}{\sigma(T_1)}=\exp\left[-2\sqrt{\frac{C_0}{kT_2}}+2\sqrt{\frac{C_0}{kT_1}}\right],$$

which equals **2.25 × 10⁻⁶**.

The uniform array keeps $E_c=$ 89.6 meV, so

$$\frac{\sigma(T_2)}{\sigma(T_1)}=\exp\left[-\frac{E_c}{2k}\left(\frac1{T_2}-\frac1{T_1}\right)\right],$$

which equals **3.38 × 10⁻⁹**.

Because $T_1=4T_2$, the drop in $\ln\sigma$ is $2\sqrt{C_0/kT_1}$ for the film and $3\sqrt{C_0/kT_1}$ for the array. The film loses less conductivity because its optimal path shifts to larger grains, with smaller $E_c$, on cooling.